# Cancellation of Rank-2 Level Shifts over Orthogonal Axes and Magnetic Sublevels: a numerical check

```python
"""A rank-2 shift of a level J averages to zero over three orthogonal
quantisation axes (first order, fixed m) and over all 2J+1 sublevels.
V = sum_ij G_ij J_i J_j, G real symmetric traceless, fixed in the laboratory.
First-order law: E_m(n) = (3 m^2 - J(J+1))/2 * n.G.n
Electric quadrupole: G = Theta*phi/(J(2J-1)), phi_ij = second derivatives of
the potential, Theta = <JJ| sum q (3z^2-r^2)/2 |JJ>.
n = unit vector along the magnetic field, m = projection of J on n.
The laws are tested with angular integrals over l=2 wavefunctions."""
import numpy as np
from scipy import constants as const


def spin_matrices(j):
    """Jx, Jy, Jz in the basis m = -j ... j."""
    m = np.arange(-j, j + 0.5)
    up = np.diag(np.sqrt(j*(j + 1) - m[:-1]*(m[:-1] + 1)), -1)
    return np.array([(up + up.T)/2, (up - up.T)/2j, np.diag(m)])


def along(n, ops):
    return np.einsum('i,ijk->jk', n, ops)


def expectations(operator, ops, n):
    """Diagonal elements of operator in the states |m;n>, m ascending."""
    vec = np.linalg.eigh(along(n, ops))[1]
    return np.real(np.einsum('im,ij,jm->m', vec.conj(), operator, vec))


def clean(x):
    """Remove rounding noise and negative zeros before printing."""
    return np.round(x, 9) + 0.0


axes = np.array([[1, 2, 2], [2, 1, -2], [2, -2, 1]])/3
assert np.allclose(axes @ axes.T, np.eye(3))
phi_mm = np.array([[-40., -12., 6.], [-12., 10., -8.], [6., -8., 30.]])
assert abs(np.trace(phi_mm)) < 1e-12

# Angular quadrature on the unit sphere and spherical harmonics l = 1, 2
u, wu = np.polynomial.legendre.leggauss(12)
angle = 2*np.pi*np.arange(16)/16
z = np.repeat(u, 16)
weight = np.repeat(wu, 16)*2*np.pi/16
x = np.sqrt(1 - z**2)*np.tile(np.cos(angle), 12)
y = np.sqrt(1 - z**2)*np.tile(np.sin(angle), 12)
r = np.array([x, y, z])
plus, minus = x + 1j*y, x - 1j*y
k2 = np.sqrt(15/(2*np.pi))
Y2 = np.array([k2/4*minus**2, k2/2*minus*z,
               np.sqrt(5/np.pi)/4*(3*z**2 - 1),
               -k2/2*plus*z, k2/4*plus**2])
Y1 = np.sqrt(3/(4*np.pi))*np.array([minus/np.sqrt(2), z, -plus/np.sqrt(2)])
assert np.allclose((Y2.conj()*weight) @ Y2.T, np.eye(5))


def orbital_matrix(function):
    return (Y2.conj()*weight*function) @ Y2.T


# Levels J = 3/2 and 5/2 built from l = 2 and spin 1/2
L, S = spin_matrices(2), spin_matrices(0.5)
Jfull = np.array([np.kron(L[i], np.eye(2)) + np.kron(np.eye(5), S[i])
                  for i in range(3)])
square_values, square_vectors = np.linalg.eigh(sum(a @ a for a in Jfull))
potential = 0.5*np.einsum('ip,ij,jp->p', r, phi_mm, r)
for J in (1.5, 2.5):
    basis = square_vectors[:, np.abs(square_values - J*(J + 1)) < 1e-8]
    assert basis.shape[1] == int(2*J + 1)
    ops = np.array([basis.conj().T @ a @ basis for a in Jfull])

    def project(function):
        full = np.kron(orbital_matrix(function), np.eye(2))
        return basis.conj().T @ full @ basis

    m = np.arange(-J, J + 0.5)
    quad = expectations(project((3*z**2 - 1)/2), ops, np.array([0, 0, 1.]))
    theta_test = quad[-1]
    W = project(potential)
    G_test = theta_test*phi_mm/(J*(2*J - 1))
    # replacement of the charge operator by angular momentum operators
    assert np.allclose(W, np.einsum('ij,iab,jbc->ac', G_test, ops, ops))
    # three-term relation that fixes the dependence on m
    c = J*(J + 1) - m*(m + 1)
    c_below = J*(J + 1) - m*(m - 1)
    above = np.append(quad[1:], 0)
    below = np.append(0, quad[:-1])
    assert np.allclose(c*(quad - above) + c_below*(quad - below), 6*quad)
    direct = np.array([expectations(W, ops, n) for n in axes])
    law = np.array([(3*m**2 - J*(J + 1))/2*(n @ G_test @ n) for n in axes])
    assert np.allclose(direct, law) and np.max(np.abs(direct)) > 0.1
    assert np.allclose(direct.mean(axis=0), 0, atol=1e-11)
    assert np.allclose(direct.mean(axis=1), 0, atol=1e-11)

# Rank-4 counterexample in J = 5/2 (basis of the last loop pass)
rank4 = project(x**4 + y**4 + z**4 - 0.6)
rank4_shifts = np.array([expectations(rank4, ops, n) for n in np.eye(3)])
assert np.max(np.abs(rank4_shifts.mean(axis=0))) > 1e-3
assert np.allclose(rank4_shifts.mean(axis=1), 0, atol=1e-12)

# Static Stark shift of a spinless l=2 level through one l=1 level
field = np.array([1., 2., -1.])
dipole = (Y2.conj()*weight*(field @ r)) @ Y1.T
stark = -dipole @ dipole.conj().T
stark_shifts = np.array([expectations(stark, L, n) for n in axes])
stark_scalar = np.real(np.trace(stark))/5
assert np.ptp(stark_shifts[:, 2]) > 1e-2
assert np.allclose(stark_shifts.mean(axis=0), stark_scalar)

# Worked example: model level, all energies divided by h, in Hz
J = 2.5
m = np.arange(-J, J + 0.5)
ops = spin_matrices(J)
theta_au = 2.0
a0 = const.physical_constants['Bohr radius'][0]
unit_shift = const.e*a0**2*1e6/const.h
G = theta_au*unit_shift*phi_mm/(J*(2*J - 1))
V = np.einsum('ij,iab,jbc->ac', G, ops, ops)
first = np.array([expectations(V, ops, n) for n in axes])
factor = 3*m**2 - J*(J + 1)
assert np.allclose(first, [factor/2*(n @ G @ n) for n in axes])
assert np.allclose(first.mean(axis=0), 0, atol=1e-10)


def exact_shifts(spacing):
    """Exact eigenvalues minus the Zeeman energies, for each axis."""
    return np.array([np.linalg.eigvalsh(spacing*along(n, ops) + V)
                     - spacing*m for n in axes])


def second_order(spacing):
    def c(k):
        return J*(J + 1) - k*(k + 1)
    g = axes @ G @ axes.T
    rows = []
    for n in range(3):
        a, b = (n + 1) % 3, (n + 2) % 3
        one = (g[a, n]**2 + g[b, n]**2)/4
        two = ((g[a, a] - g[b, b])**2/16 + g[a, b]**2/4)/2
        rows.append(one*((2*m - 1)**2*c(m - 1) - (2*m + 1)**2*c(m))
                    + two*(c(m - 1)*c(m - 2) - c(m)*c(m + 1)))
    return np.array(rows)/spacing


spacing = 1e4
exact = exact_shifts(spacing)
second = second_order(spacing)
odd_part = (exact - exact[:, ::-1])/2
# the remaining difference is of fourth order in V
assert np.max(np.abs(odd_part - second)) < 1e-3*np.max(np.abs(second))
mean_exact = exact.mean(axis=0)
mean_double = exact_shifts(2*spacing).mean(axis=0)
pair_exact = (mean_exact + mean_exact[::-1])/2
pair_double = (mean_double + mean_double[::-1])/2
single_ratio = np.linalg.norm(mean_exact)/np.linalg.norm(mean_double)
pair_ratio = np.linalg.norm(pair_exact)/np.linalg.norm(pair_double)
assert abs(single_ratio - 2) < 0.05 and abs(pair_ratio - 4) < 0.02
# sublevel average vanishes even when Zeeman and rank-2 energies compete
weak = exact_shifts(5.0)
assert np.allclose(weak.mean(axis=1), 0, atol=1e-10)
assert np.max(np.abs(weak.mean(axis=0))) > 0.1

# One axis tilted by one degree towards the second
tilt = np.radians(1.0)
tilted = axes.copy()
tilted[0] = np.cos(tilt)*axes[0] + np.sin(tilt)*axes[1]
tilt_mean = np.mean([expectations(V, ops, n) for n in tilted], axis=0)
g = axes @ G @ axes.T
tilt_law = factor/6*(g[0, 1]*np.sin(2*tilt)
                     + (g[1, 1] - g[0, 0])*np.sin(tilt)**2)
assert np.allclose(tilt_mean, tilt_law, atol=1e-10)

print(f"J = {J}, Theta = {theta_au:.1f} e a0^2")
for name, row in zip("xyz", phi_mm):
    print(f"phi row {name} (V/mm^2):", row)
print(f"e a0^2 * (1 V/mm^2) / h = {unit_shift:.6f} Hz")
print(f"G/phi = {theta_au*unit_shift/(J*(2*J-1)):.6f} Hz per V/mm^2")
print("3m^2-J(J+1) for m=1/2,3/2,5/2:", factor[3:])
for i, n in enumerate(axes):
    print(f"axis {i+1}: 3n = {np.rint(3*n).astype(int)}, "
          f"n.phi.n = {n @ phi_mm @ n:.4f} V/mm^2, "
          f"n.G.n = {n @ G @ n:.4f} Hz")
    print(f"  first-order shifts m=1/2,3/2,5/2 (Hz):",
          np.round(first[i, 3:], 4))
    print(f"  average over all sublevels: {clean(first[i].mean()):.6f} Hz")
print("three-axis averages m=1/2,3/2,5/2 (Hz):",
      clean(first.mean(axis=0)[3:]))
print(f"Zeeman spacing: {spacing:.0f} Hz")
print(f"m=1/2 three-axis mean, exact: {mean_exact[3]:.6f} Hz")
print(f"m=1/2 three-axis mean, second order: "
      f"{second.mean(axis=0)[3]:.6f} Hz")
print(f"m=-1/2 three-axis mean, exact: {mean_exact[2]:.6f} Hz")
print(f"m=+-1/2 and three-axis mean, exact: {pair_exact[3]:.3e} Hz")
print(f"residue ratio on doubling spacing, single m: {single_ratio:.4f}")
print(f"residue ratio on doubling spacing, +-m mean: {pair_ratio:.4f}")
print("spacing 5 Hz, axis 1, shifts m=-5/2..5/2 (Hz):")
print("  ", np.round(weak[0], 4))
print(f"  their average: {clean(weak[0].mean()):.6f} Hz")
print(f"spacing 5 Hz, three-axis mean m=1/2: "
      f"{weak.mean(axis=0)[3]:.4f} Hz")
print(f"G_12 between axes 1 and 2: {g[0, 1]:.4f} Hz")
print(f"1 degree tilt, three-axis mean m=1/2: {tilt_mean[3]:.4f} Hz")
print("Stark test, l=2, m=0, three axes (model energy units):",
      np.round(stark_shifts[:, 2], 5))
print(f"  three-axis mean {stark_shifts[:, 2].mean():.5f}, "
      f"scalar shift {stark_scalar:.5f} (same units)")
print("rank-4 test, J=5/2, x,y,z-axis mean for m=1/2,3/2,5/2")
print("  (model energy units):", np.round(rank4_shifts.mean(axis=0)[3:], 5))
print("done: every assertion held")
```

It prints:

```
J = 2.5, Theta = 2.0 e a0^2
phi row x (V/mm^2): [-40. -12.   6.]
phi row y (V/mm^2): [-12.  10.  -8.]
phi row z (V/mm^2): [ 6. -8. 30.]
e a0^2 * (1 V/mm^2) / h = 0.677106 Hz
G/phi = 0.135421 Hz per V/mm^2
3m^2-J(J+1) for m=1/2,3/2,5/2: [-8. -2. 10.]
axis 1: 3n = [1 2 2], n.phi.n = 3.5556 V/mm^2, n.G.n = 0.4815 Hz
  first-order shifts m=1/2,3/2,5/2 (Hz): [-1.926  -0.4815  2.4075]
  average over all sublevels: 0.000000 Hz
axis 2: 3n = [ 2  1 -2], n.phi.n = -10.4444 V/mm^2, n.G.n = -1.4144 Hz
  first-order shifts m=1/2,3/2,5/2 (Hz): [ 5.6576  1.4144 -7.072 ]
  average over all sublevels: 0.000000 Hz
axis 3: 3n = [ 2 -2  1], n.phi.n = 6.8889 V/mm^2, n.G.n = 0.9329 Hz
  first-order shifts m=1/2,3/2,5/2 (Hz): [-3.7316 -0.9329  4.6645]
  average over all sublevels: 0.000000 Hz
three-axis averages m=1/2,3/2,5/2 (Hz): [0. 0. 0.]
Zeeman spacing: 10000 Hz
m=1/2 three-axis mean, exact: -0.010404 Hz
m=1/2 three-axis mean, second order: -0.010395 Hz
m=-1/2 three-axis mean, exact: 0.010387 Hz
m=+-1/2 and three-axis mean, exact: -8.410e-06 Hz
residue ratio on doubling spacing, single m: 2.0000
residue ratio on doubling spacing, +-m mean: 4.0000
spacing 5 Hz, axis 1, shifts m=-5/2..5/2 (Hz):
   [-23.3151 -17.8384   0.2647   4.6703  15.7422  20.4764]
  their average: 0.000000 Hz
spacing 5 Hz, three-axis mean m=1/2: 5.2762 Hz
G_12 between axes 1 and 2: -3.1899 Hz
1 degree tilt, three-axis mean m=1/2: 0.1492 Hz
Stark test, l=2, m=0, three axes (model energy units): [-0.6 -1.2 -0.6]
  three-axis mean -0.80000, scalar shift -0.80000 (same units)
rank-4 test, J=5/2, x,y,z-axis mean for m=1/2,3/2,5/2
  (model energy units): [ 0.0381  -0.05714  0.01905]
done: every assertion held
```
